**Argon transit through a Child-law sheath: numerical tests**

The program tests the transit time $\tau=3s/v_0$ with $v_0=\sqrt{2eV_0/M}$, where $s$ is the sheath width, $V_0$ the voltage drop and $M$ the ion mass. It also tests the extension $\tau_u=3s/(\sqrt{v_0^2+u^2}+2u)$ for entry speed $u$. Poisson's equation is solved by shooting for the current density, and the program asserts that transit time and current agree with the formulas to a relative error below $10^{-6}$ in three cases, two for argon and one for helium, with different widths, voltages and entry speeds. A nearly cold case is asserted to approach Child's law. For argon, 1 mm and 100 V the output gives 0.1365 µs, or 1.85 periods at 13.56 MHz; in this model, which leaves out electrons in the sheath, entry at the Bohm speed for 3 eV electrons lowers this to 0.1090 µs. Ions are also followed through a sheath of fixed width whose voltage swings by 50 V about its mean. Sampled at 36 equally spaced entry phases, their energy spread is 99.8 eV at one hundredth of the frequency, 33.8 eV at 13.56 MHz and 3.4 eV at ten times the frequency, and assertions confirm this narrowing.

## Numerical check

```python
"""
Result under test: an ion of mass M and charge e, entering a collisionless
Child-law sheath (width s, voltage drop V0) with negligible speed, crosses it in
    tau = 3 s / v0,   v0 = sqrt(2 e V0 / M).
With entry speed u and zero field at the edge the self-consistent result is
    tau_u = 3 s / (sqrt(v0^2 + u^2) + 2 u).
Symbols: J ion current density, phi voltage drop already passed, Te electron
temperature in volts, f radio frequency. Electrons in the sheath are left out.
The independent road is a numerical solution of Poisson's equation in which J
is found by shooting and the transit time is accumulated along the way.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

e, eps0, kB = const.e, const.epsilon_0, const.k
amu = const.atomic_mass


def fall_speed(mass, volts):
    return np.sqrt(2 * e * volts / mass)


def transit_formula(mass, width, volts, entry):
    final = np.sqrt(fall_speed(mass, volts)**2 + entry**2)
    return 3 * width / (final + 2 * entry)


def current_formula(mass, width, volts, entry):
    tau = transit_formula(mass, width, volts, entry)
    jerk = 6 * (width - entry * tau) / tau**3
    return eps0 * mass * jerk / e


def child_current(mass, width, volts):
    return 4 / 9 * eps0 * np.sqrt(2 * e / mass) * volts**1.5 / width**2


def solve_poisson(mass, width, volts, entry):
    """Shoot for J; return J, and phi and time at x/s = 1/8, 1/2, 1."""
    v_unit = fall_speed(mass, volts)
    j_unit = eps0 * volts * v_unit / width**2

    def integrate(current):
        def slope(xi, y):
            phi = max(y[0], 0.0) * volts
            speed = np.sqrt(entry**2 + 2 * e * phi / mass)
            curvature = current / (eps0 * speed) * width**2 / volts
            return [y[1], curvature, v_unit / speed]
        return solve_ivp(slope, (0, 1), [0, 0, 0], method="DOP853",
                         t_eval=[0.125, 0.5, 1.0], rtol=1e-9, atol=1e-13)

    root = brentq(lambda j: integrate(j * j_unit).y[0, -1] - 1, 0.2, 2.0,
                  xtol=1e-10)
    y = integrate(root * j_unit).y
    return root * j_unit, y[0] * volts, y[2] * width / v_unit


# ---- inputs of the worked example ----
M = 39.948 * amu
s, V0, f = 1e-3, 100.0, 13.56e6
Te, p_mtorr, T_gas, sigma = 3.0, 5.0, 300.0, 1e-18
swing = 50.0

v0 = fall_speed(M, V0)
tau = 3 * s / v0
period = 1 / f
u_bohm = np.sqrt(e * Te / M)
tau_bohm = transit_formula(M, s, V0, u_bohm)

# ---- Poisson solution against the formulas with finite entry speed ----
cases = [(M, s, V0, u_bohm),
         (M, 3e-3, 400.0, 0.05 * fall_speed(M, 400.0)),
         (4.0026 * amu, 0.5e-3, 60.0, 0.3 * fall_speed(4.0026 * amu, 60.0))]
worst = 0.0
for case in cases:
    J_num, phi_num, t_num = solve_poisson(*case)
    worst = max(worst, abs(t_num[-1] / transit_formula(*case) - 1),
                abs(J_num / current_formula(*case) - 1))
assert worst < 1e-6

# ---- nearly cold entry: corrections are of the order of u/v0 = 1e-4 ----
J_cold, phi_cold, t_cold = solve_poisson(M, s, V0, 1e-4 * v0)
assert abs(t_cold[-1] / tau - 1) < 1e-3
assert abs(J_cold / child_current(M, s, V0) - 1) < 2e-3
assert abs(phi_cold[1] / (V0 * 0.5**(4 / 3)) - 1) < 2e-3
assert abs(t_cold[0] / t_cold[-1] - 0.5) < 2e-3   # one eighth of width

# ---- direct integral of dx/v in the Child profile and a uniform field ----
tau_quad = s / v0 * quad(lambda xi: xi**(-2 / 3), 0, 1)[0]
tau_uniform = s / v0 * quad(lambda xi: xi**(-1 / 2), 0, 1)[0]
assert abs(tau_quad / tau - 1) < 1e-6
assert abs(tau_uniform / (2 * s / v0) - 1) < 1e-6

# ---- share of time and width spent on the first Te volts ----
width_share = (Te / V0)**0.75
time_share = (Te / V0)**0.25
early = s / v0 * quad(lambda xi: xi**(-2 / 3), 0, width_share)[0]
assert abs(early / tau_quad - time_share) < 1e-6

# ---- the claim itself ----
assert round(tau * 1e6, 2) == 0.14
assert 1.75 < tau / period < 2.0


# ---- ions in a modulated sheath of fixed width ----
def modulated_ions(freq, amplitude, n_phase=36):
    def at_wall(t, y):
        return y[0] - 1
    at_wall.terminal = True
    times, energies = [], []
    for phase in 2 * np.pi * np.arange(n_phase) / n_phase:
        def motion(t, y):
            volts = V0 + amplitude * np.cos(2 * np.pi * freq * t * s / v0
                                            + phase)
            # length unit s, speed unit v0, time unit s/v0
            return [y[1], 2 / 3 * volts / V0 * max(y[0], 0.0)**(1 / 3)]
        run = solve_ivp(motion, (0, 20), [0, u_bohm / v0], events=at_wall,
                        rtol=1e-7, atol=1e-10)
        assert len(run.t_events[0]) == 1
        times.append(run.t_events[0][0] * s / v0)
        energies.append(V0 * run.y_events[0][0][1]**2)
    return np.array(times), np.array(energies)


t_still, E_still = modulated_ions(f, 0.0, 1)
t_check = s * quad(lambda xi: 1 / np.sqrt(u_bohm**2 + v0**2 * xi**(4 / 3)),
                   0, 1)[0]
assert abs(t_still[0] / t_check - 1) < 1e-5
assert abs(E_still[0] - (V0 + Te / 2)) < 1e-3

t_rf, E_rf = modulated_ions(f, swing)
t_slow, E_slow = modulated_ions(f / 100, swing)
t_fast, E_fast = modulated_ions(10 * f, swing)
spread, spread_slow, spread_fast = np.ptp(E_rf), np.ptp(E_slow), np.ptp(E_fast)
assert spread_slow > 0.95 * 2 * swing
assert spread < spread_slow
assert spread_fast < 0.25 * spread

# ---- scales for other neglected effects ----
# (electrons reach several Debye lengths into the sheath, not just one)
J_bohm = current_formula(M, s, V0, u_bohm)
n_edge = J_bohm / (e * u_bohm)
debye = np.sqrt(eps0 * Te / (e * n_edge))
n_gas = p_mtorr * 1e-3 * const.torr / (kB * T_gas)
free_path = 1 / (n_gas * sigma)
p_hit = 1 - np.exp(-s / free_path)

print(f"ion mass: {M:.4e} kg")
print(f"sheath width: {s*1e3:.1f} mm")
print(f"sheath voltage drop: {V0:.0f} V")
print(f"radio frequency: {f/1e6:.2f} MHz")
print(f"radio-frequency period: {period*1e6:.5f} us")
print(f"wall speed, cold entry: {v0:.4e} m/s")
print(f"transit time, cold entry: {tau:.4e} s = {tau*1e6:.4f} us")
print(f"transit time by integral of dx/v: {tau_quad*1e6:.4f} us")
print(f"transit time from Poisson, u = 1e-4 v0: {t_cold[-1]*1e6:.4f} us")
print(f"periods per transit, cold entry: {tau/period:.3f}")
print(f"transit time in a uniform field: {tau_uniform*1e6:.4f} us")
print(f"Child current density: {child_current(M, s, V0):.3f} A/m^2"
      f" = {child_current(M, s, V0)/10:.4f} mA/cm^2")
print(f"worst relative error, finite-entry formulas: {worst:.1e}")
print(f"electron temperature (rough typical): {Te:.1f} eV")
print(f"share of width for first Te volts: {width_share:.3f}")
print(f"share of time for first Te volts: {time_share:.3f}")
print(f"Bohm speed: {u_bohm:.4e} m/s")
print(f"transit time, Bohm entry: {tau_bohm*1e6:.4f} us")
print(f"periods per transit, Bohm entry: {tau_bohm/period:.3f}")
print(f"change of transit time by Bohm entry: {100*(tau_bohm/tau-1):.1f} %")
print(f"current density, Bohm entry: {J_bohm/10:.4f} mA/cm^2")
print(f"edge ion density, Bohm entry: {n_edge*1e-6:.3e} cm^-3")
print(f"Debye length at the edge: {debye*1e3:.4f} mm")
print(f"time per Debye length at Bohm speed: {debye/u_bohm*1e6:.4f} us")
print(f"gas pressure (rough typical): {p_mtorr:.1f} mTorr")
print(f"gas temperature: {T_gas:.0f} K")
print(f"ion-neutral cross section (rough): {sigma:.1e} m^2")
print(f"ion mean free path: {free_path*1e3:.2f} mm")
print(f"collision probability in the sheath: {100*p_hit:.1f} %")
print(f"voltage modulation amplitude: {swing:.0f} V")
print(f"modulated, shortest transit: {t_rf.min()*1e6:.4f} us")
print(f"modulated, longest transit: {t_rf.max()*1e6:.4f} us")
print(f"modulated, lowest impact energy: {E_rf.min():.1f} eV")
print(f"modulated, highest impact energy: {E_rf.max():.1f} eV")
print(f"energy spread at 13.56 MHz: {spread:.1f} eV")
print(f"energy spread at f/100: {spread_slow:.1f} eV")
print(f"energy spread at 10 f: {spread_fast:.1f} eV")
print("every check passed")
```

Printed output:

```
ion mass: 6.6335e-26 kg
sheath width: 1.0 mm
sheath voltage drop: 100 V
radio frequency: 13.56 MHz
radio-frequency period: 0.07375 us
wall speed, cold entry: 2.1979e+04 m/s
transit time, cold entry: 1.3650e-07 s = 0.1365 us
transit time by integral of dx/v: 0.1365 us
transit time from Poisson, u = 1e-4 v0: 0.1365 us
periods per transit, cold entry: 1.851
transit time in a uniform field: 0.0910 us
Child current density: 8.649 A/m^2 = 0.8649 mA/cm^2
worst relative error, finite-entry formulas: 8.3e-11
electron temperature (rough typical): 3.0 eV
share of width for first Te volts: 0.072
share of time for first Te volts: 0.416
Bohm speed: 2.6918e+03 m/s
transit time, Bohm entry: 0.1090 us
periods per transit, Bohm entry: 1.478
change of transit time by Bohm entry: -20.2 %
current density, Bohm entry: 1.2006 mA/cm^2
edge ion density, Bohm entry: 2.784e+10 cm^-3
Debye length at the edge: 0.0772 mm
time per Debye length at Bohm speed: 0.0287 us
gas pressure (rough typical): 5.0 mTorr
gas temperature: 300 K
ion-neutral cross section (rough): 1.0e-18 m^2
ion mean free path: 6.21 mm
collision probability in the sheath: 14.9 %
voltage modulation amplitude: 50 V
modulated, shortest transit: 0.0942 us
modulated, longest transit: 0.0991 us
modulated, lowest impact energy: 85.0 eV
modulated, highest impact energy: 118.7 eV
energy spread at 13.56 MHz: 33.8 eV
energy spread at f/100: 99.8 eV
energy spread at 10 f: 3.4 eV
every check passed
```
